RESONANCE RADIATION TRAPPING: WHAT THE WINGS ADD TO A DOPPLER LINE

Summary

A photon on a resonance line can be absorbed and re-emitted many times before it leaves a vapour. The excited population then decays at gA, where A is the spontaneous emission rate and g is the Holstein–Biberman escape factor. For a long cylinder of radius R and large line-centre opacity,

  Doppler line: g = C_D / [k₀R √(π ln(k₀R))], C_D = 1.58
  Lorentz line: g = C_L / √(π k_L R), C_L = 1.12

Here k₀ and k_L are the absorption coefficients at the centre of the two lines. This page examines one assumption behind the first formula: that the profile is purely Doppler. A small Lorentz width raises g by the fraction 2a k₀R/(√π C_D) at leading order, where a is the Voigt parameter defined below. The small number a is thus multiplied by the large number k₀R.

1. Premises

The vapour fills an infinite cylinder with a uniform density of two-level atoms. Excitation is weak, so the ground-state density stays fixed. The wall reflects nothing, photon flight time is neglected, and an excited atom stays in place until it radiates. Collisions do not quench the excited state.

Redistribution is complete: each emitted photon has a frequency drawn from the line profile φ, whatever frequency was absorbed. This premise is kept throughout, in the wings as well.

Frequency is measured by x, the distance from line centre in units of the Doppler width u/λ. Here u = √(2k_BT/M) is the most probable speed and λ the wavelength. The profile satisfies ∫φ dx = 1, and the absorption coefficient is k(x) = k₀√π φ(x). For a pure Doppler line φ = exp(−x²)/√π, so k₀ is then the line-centre value:

  k₀ = (g₂/g₁) λ³ A n / (8 π^(3/2) u)

with n the density and g₂/g₁ the ratio of upper to lower statistical weight.

2. Where the profile enters

The mean probability that an emitted photon travels at least a distance ρ is

  T(ρ) = ∫ φ(x) exp[−k(x)ρ] dx.

The probability per unit volume of absorption at distance ρ is G(ρ) = −(dT/dρ)/(4πρ²). A mode ψ that decays as exp(−gAt) therefore obeys

  gψ(r) = ψ(r) − ∫ ψ(r′) G(|r − r′|) d³r′.

The line profile acts through T alone. This is where the Doppler assumption enters, so we need the change of T and then the resulting change of g.

It helps to use Fourier components. Measure lengths in units of R, so ρ = Rs, and let q be a dimensionless wavenumber across the cylinder. For a component of wavenumber q the right-hand side is multiplied by

  m(q) = ∫₀^∞ (−dT/ds) [1 − sin(qs)/(qs)] ds = −∫₀^∞ T d[sin(qs)/(qs)].

The second form follows by parts. The factor g is the average of m(q) over the mode, with weight F(q)² q, where F is the Hankel transform of ψ:

  F(q) = ∫₀¹ ψ(r) J₀(qr) r dr.

Because G is symmetric, the lowest mode minimises this average among functions that vanish outside the cylinder. For the same reason, a small change of T shifts g, to first order, by the average of the change of m over the unchanged mode.

3. The two coefficients

For a pure Doppler line put τ = k₀ρ and u_x = τ exp(−x²). Changing the variable from x to u_x gives

  τ T_D(τ) = S(τ) = (1/√π) ∫₀^τ exp(−v) dv / √(ln τ − ln v).

The integral is dominated by v of order one. For large ln τ, therefore, S tends to 1/√(π ln τ), and T_D falls nearly as 1/ρ. For a pure Lorentz line the same frequency integral tends to T = 1/√(π k_L ρ).

Both are close to power laws. If T = s^(−p), with 0 < p < 2, then m(q) = K(p) q^p with

  K(p) = p ∫₀^∞ t^(−p−1) (1 − sin t/t) dt = Γ(1+p/2) Γ(1−p/2) / Γ(2+p).

In particular K(1) = π/4. What remains is the smallest average of q^p. Take trial functions (1 − r²)^μ. Their Hankel transforms are

  F(q) = 2^μ Γ(μ+1) J_(μ+1)(q) / q^(μ+1),

and the Weber–Schafheitlin integral gives the matrix elements ∫F_μ F_ν q^(1+p) dq:

  Q_μν(p) = 2^(p−1) Γ(1+p/2) Γ(μ+1) Γ(ν+1) Γ(μ+ν+1−p) / [Γ(μ+1−p/2) Γ(ν+1−p/2) Γ(μ+ν+2−p/2)].

The overlaps are Q_μν(0) = 1/[2(μ+ν+1)]. The lowest root of det[Q(p) − Λ Q(0)] = 0 is the required average.

For the Doppler line p = 1 and we use μ = 1/2 and 3/2. The root is 2.006, the coefficient is C_D = K(1)Λ, and the mode is

  ψ ∝ (1 − r²)^(1/2) [1 + b(1 − r²)], b = 1.09.

For the Lorentz line p = 1/2, the exponents are 1/4 and 5/4, and C_L = K(1/2)Λ. Adding two further functions changes either root by less than one part in a thousand.

4. The first correction to the transmission

Now let the atoms have a Lorentz width as well. Let Γ_c be the collisional contribution to the full width at half maximum, in angular frequency. Natural decay contributes A. The profile becomes φ = H(a,x)/√π, with

  a = (A + Γ_c) λ / (4πu),
  H(a,x) = (1/√π) ∫₀^∞ exp(−t²/4 − at) cos(xt) dt.

Setting a = 0 recovers exp(−x²). The first-order term is aH₁, where

  H₁(x) = −(1/√π) ∫₀^∞ t exp(−t²/4) cos(xt) dt.

For large x it tends to 1/(√π x²), the Lorentz wing.

The width changes both the emission profile and the absorption coefficient. Differentiating both occurrences of φ in T gives, at a = 0,

  ∂T/∂a = (2/√π) ∫₀^∞ H₁ (1 − u_x) exp(−u_x) dx.

This integral can be done without any expansion in the opacity. Define

  Φ(x) = (1/√π) ∫₀^∞ exp(−t²/4) sin(xt) dt.

Then Φ′ = −H₁, and Φ vanishes at x = 0 and as x → ∞. One integration by parts over t gives

  Φ′ + 2xΦ = 2/√π.

Next write the pure Doppler transmission as

  (2/√π) τT_D = (4/π) ∫₀^∞ u_x exp(−u_x) dx.

Replace one factor 2/√π by Φ′ + 2xΦ. Since 2x u_x exp(−u_x) is the derivative of exp(−u_x) with respect to x, the term with 2xΦ can be integrated by parts. It becomes −∫Φ′ exp(−u_x) dx. Adding the other term gives

  (2/√π) τT_D = (2/√π) ∫₀^∞ (−Φ′)(1 − u_x) exp(−u_x) dx = ∂T/∂a.

Hence, for every opacity τ,

  T = T_D(τ) [1 + (2/√π) aτ] + terms of order a².

At large ln τ the added part is 2a/(π√(ln τ)). The same value follows from a direct count. The Doppler core becomes transparent near x₁ = √(ln τ), and the share of photons emitted in the two wings beyond x₁ is 2∫ a/(πx²) dx = 2a/(πx₁). At leading order the correction is therefore the light that leaves through the wings.

5. From transmission to decay rate

The added transmission is (2a/√π) S(k₀ρ), which varies with distance only through a logarithm. Treat it first as a constant c over distances of order R. The formula for m(q) then gives

  −c ∫₀^∞ d[sin(qs)/(qs)] = c

for every q > 0. All modes are shifted equally, whatever their shape. With L = ln(k₀R),

  δg = 2a / (π√L).

Dividing by the pure Doppler result gives

  δg/g = 2a k₀R / (√π C_D).

The logarithm has cancelled. The correction is governed by a k₀R: a small a does not make it small when k₀R is large.

The next term in 1/L can be found with the same tools. To first order,

  S(k₀Rs) = S(k₀R) [1 − ln s/(2L)].

A factor −ln s is produced by differentiating s^(−p) with respect to p. Define N(p) as K(p) times the average of q^p in the Doppler mode, so that N(0) = 1 and N(1) = C_D. Then

  g = [S(k₀R)/(k₀R)] [N(1) + N′(1)/(2L)],
  δg = (2a/√π) S(k₀R) [1 + N′(0)/(2L)].

The mode itself also changes at order 1/L. That does not affect these expressions at the order kept: g is stationary at the lowest mode, and a constant has the same average in every mode. The ratio is

  δg/g = [2a k₀R/(√π C_D)] [1 − B/(2L)], B = N′(1)/N(1) − N′(0).

Inserting the matrix elements of section 3 gives B = 0.892. It is positive, so the finite logarithm reduces the fractional correction.

6. Size in a metal-vapour source

Consider a model metal vapour mixed with a process gas in a cylindrical deposition source. All values in this list are assumed:

  wavelength λ = 400 nm
  spontaneous emission rate A = 10⁶ s⁻¹
  weight ratio g₂/g₁ = 3
  atomic mass M = 60 amu
  gas temperature = 800 K
  metal density n = 2 × 10¹⁴ cm⁻³
  cylinder radius R = 10 cm
  collisional width Γ_c = 2 × 10⁷ s⁻¹

The width Γ_c is attributed to collisions that disturb the phase of the atomic dipole without removing the excitation. For a weakly driven two-level atom, the fraction Γ_c/(A + Γ_c) of the re-emitted light has then lost memory of the absorbed frequency in the atom's frame. Here that fraction is 0.952, which supports the redistribution premise in the wings.

The listed values give

  u = 471 m/s
  k₀R = 183
  a = 0.00142
  L = 5.21

The pure Doppler formula gives g = 0.00213 and a trapped decay time 1/(gA) of 0.470 ms. The wings raise the decay rate by 18.6 % at leading order, and by 17.0 % once the factor 1 − B/(2L) is included.

The expansion in a can be checked over a path of one radius. Integrating the full Voigt profile gives T/T_D = 1.290. The first-order formula gives 1.293. The two agree to within one per cent.

With Γ_c held fixed, k₀ is proportional to the metal density while a does not change. The correction, including the 1/L term, is then:

  n = 1.00 × 10¹⁴ cm⁻³: k₀R = 91.5, increase 8.39 %
  n = 2 × 10¹⁴ cm⁻³: k₀R = 183, increase 17.0 %
  n = 4.00 × 10¹⁴ cm⁻³: k₀R = 366, increase 34.4 %

These percentages belong to the model, because every input in the list is assumed.

7. How the correction leads toward the Lorentz result

The correction is linear in a and in k₀R at leading order. What happens with density depends on the origin of the width:

• If a foreign gas sets the width and its density is fixed, a is constant. The leading fraction grows as n.

• If collisions among the metal atoms set the width, Γ_c is proportional to n. When Γ_c is also much larger than A, a is proportional to n and the leading fraction grows as n².

If the Lorentz width dominates the profile, the second formula in the summary applies instead. The Lorentz line has φ(0) = 1/(πa) in the present frequency unit, so

  k_L = k₀/(√π a).

Under self-broadening k₀ and a are both proportional to n, and k_L does not depend on density. The Lorentz escape factor is then independent of density too.

To test the Doppler assumption for a new case, compute a and k₀R separately, then form 2a k₀R/(√π C_D). The pure Doppler formula requires this fraction to be small, in addition to a large ln(k₀R).